\section*{Keating's elastic constants and internal strain, derived from statics and from waves}

\section{A strained cell does not fix its atoms}

Stretch a silicon crystal along a cube diagonal. The applied strain determines the new shape of the unit cell, but the cell holds two atoms, and the strain does not say where the second sits relative to the first. In general it moves away from the place that a uniform deformation would give it. This internal shift lowers the energy, so it softens the crystal against shear. To find how far the atom moves and how much stiffness is lost, one needs a model of the forces.

Keating's model has two constants: $\alpha$ resists bond stretching and $\beta$ mainly resists bond bending. A cubic crystal has three elastic constants, so the model must impose a relation among them. Below, the constants are derived first from uniform strain and then from sound waves.

Let $a_0$ be the cubic edge, $b=a_0/4$, $d=\sqrt3\,b$ the bond length and $\Omega=a_0^3/4=16b^3$ the volume of the two-atom cell. The bonds from an atom A to its neighbours B are $\mathbf r_i=b\,\mathbf s_i$ with
\begin{equation}
\begin{aligned}
\mathbf s_1&=(1,1,1), & \mathbf s_2&=(1,-1,-1),\\
\mathbf s_3&=(-1,1,-1), & \mathbf s_4&=(-1,-1,1).
\end{aligned}
\end{equation}
Thus $\mathbf s_i\cdot\mathbf s_i=3$, $\mathbf s_i\cdot\mathbf s_j=-1$ for $i\ne j$, and $\sum_i\mathbf s_i=0$. The energy per cell is
\begin{equation}
E=\frac{1}{8b^2}\Big[\alpha\sum_{\rm bonds}(\mathbf r_i\cdot\mathbf r_i-d^2)^2
+\beta\sum_{\rm angles}\big(\mathbf r_i\cdot\mathbf r_j+\tfrac{d^2}{3}\big)^2\Big],
\label{E}
\end{equation}
where $1/(8b^2)=3/(8d^2)$. There are four bonds and six angles at each of the two atoms. We take $\alpha,\beta>0$ and leave out Coulomb forces. Dot products do not change under rotation, so neither does $E$. Every bracket vanishes in the unstrained crystal, which is therefore free of stress, and the energy to second order needs the dot products to first order only.

\section{First derivation: uniform strain}

Let $\varepsilon$ be a symmetric strain and $\mathbf u$ the extra shift of sublattice B relative to A, so that $\mathbf r_i=b(1+\varepsilon)\mathbf s_i+\mathbf u$. To first order,
\begin{equation}
\Delta_{ij}\equiv\Delta(\mathbf r_i\cdot\mathbf r_j)=2b^2\,\mathbf s_i\cdot\varepsilon\,\mathbf s_j+b\,\mathbf u\cdot(\mathbf s_i+\mathbf s_j),
\label{delta}
\end{equation}
and $i=j$ gives the bond terms. The bonds at atom B are $-\mathbf r_i$, with the same dot products, so both atoms contribute equally. If their angle constants differ, $\beta$ is simply the mean of the two.

\subsection{Equal expansion along the three axes}

For $\varepsilon=e\,\mathbf 1$, each bond term changes by $6b^2e$ and each angle term by $-2b^2e$. The terms linear in $\mathbf u$ cancel because $\sum_i\mathbf s_i=0$, hence $\mathbf u=0$. With 4 bonds and 12 angles,
\begin{equation}
E=\frac{1}{8b^2}\left[4\alpha(36b^4e^2)+12\beta(4b^4e^2)\right]=(18\alpha+6\beta)b^2e^2 .
\end{equation}
The elastic energy density is $\tfrac32(C_{11}+2C_{12})e^2$. Equating it to $E/(16b^3)$ gives
\begin{equation}
C_{11}+2C_{12}=\frac{3\alpha+\beta}{4b}.
\label{bulk}
\end{equation}

\subsection{Stretch along $x$, equal compression along $y$}

For $\varepsilon={\rm diag}(e,-e,0)$, the bond terms do not change, since $s_{ix}^2=s_{iy}^2$. The angle terms change by $2b^2e(s_{ix}s_{jx}-s_{iy}s_{jy})$. This is $+4b^2e$ for the pairs $(1,2)$ and $(3,4)$, $-4b^2e$ for $(1,3)$ and $(2,4)$, and zero for the other two. Within each group the sums $\mathbf s_i+\mathbf s_j$ are opposite, for instance $(2,0,0)$ and $(-2,0,0)$. Coupling to $\mathbf u$ therefore cancels again. Eight angles per cell contribute:
\begin{equation}
E=\frac{\beta}{8b^2}\,8\,(16b^4e^2)=16\beta b^2e^2 .
\end{equation}
The elastic energy density is $(C_{11}-C_{12})e^2$, so
\begin{equation}
C_{11}-C_{12}=\frac{\beta}{b}.
\label{tet}
\end{equation}
Adding twice \eqref{tet} to \eqref{bulk} gives $3C_{11}=(3\alpha+9\beta)/(4b)$. With $4b=a_0$,
\begin{equation}
C_{11}=\frac{\alpha+3\beta}{a_0},\qquad C_{12}=\frac{\alpha-\beta}{a_0}.
\label{c1112}
\end{equation}

\subsection{Shear and the internal parameter}

Now let $\varepsilon_{xy}=\varepsilon_{yx}=\gamma/2$. A half-turn about $z$ leaves this strain unchanged but reverses $u_x$ and $u_y$, which therefore vanish. Write the remaining shift as
\begin{equation}
u_z=-\zeta b\gamma .
\label{zdef}
\end{equation}
All four bonds satisfy $s_{ix}s_{iy}=s_{iz}$, so
\begin{equation}
\Delta_{ii}=2b^2\gamma s_{ix}s_{iy}+2b\,u_zs_{iz}=2b^2\gamma(1-\zeta)s_{iz}.
\end{equation}
For an angle, the strain part is $b^2\gamma(s_{ix}s_{jy}+s_{iy}s_{jx})$. Inspection of the six pairs shows that the bracket equals $-(s_{iz}+s_{jz})$: it is $-2$ for $(1,4)$, $+2$ for $(2,3)$ and zero otherwise. Hence
\begin{equation}
\Delta_{ij}=-b^2\gamma(1+\zeta)(s_{iz}+s_{jz}).
\end{equation}
Four bonds and four angles per cell each contribute a square with prefactor $4b^4\gamma^2$:
\begin{equation}
E=2b^2\gamma^2\left[\alpha(1-\zeta)^2+\beta(1+\zeta)^2\right].
\label{shear}
\end{equation}
The two forces pull the shift in opposite directions. Bond stretching favours $\zeta=1$, where bond lengths are kept to first order; the angle terms favour $\zeta=-1$. That value keeps the dot products $\mathbf r_i\cdot\mathbf r_j$, which contain the bond lengths as well; the bond angles themselves are kept to first order at $\zeta=-\tfrac12$. Setting the derivative to zero, $-\alpha(1-\zeta)+\beta(1+\zeta)=0$, gives
\begin{equation}
\boxed{\zeta=\frac{\alpha-\beta}{\alpha+\beta}}
\label{zeta}
\end{equation}
Then $1-\zeta=2\beta/(\alpha+\beta)$ and $1+\zeta=2\alpha/(\alpha+\beta)$, and the square bracket in \eqref{shear} becomes $4\alpha\beta/(\alpha+\beta)$. From $E/(16b^3)=\tfrac12C_{44}\gamma^2$,
\begin{equation}
C_{44}=\frac{\alpha\beta}{b(\alpha+\beta)}=\frac{4\alpha\beta}{(\alpha+\beta)a_0}.
\label{c44}
\end{equation}
With the shift forbidden, $\zeta=0$ in \eqref{shear} gives the clamped value $C_{44}^{(0)}=(\alpha+\beta)/a_0$. Relaxation removes $(\alpha-\beta)^2/[(\alpha+\beta)a_0]$.

\subsection{The relation}

From \eqref{c1112},
\begin{equation}
\alpha=\frac{a_0}{4}(C_{11}+3C_{12}),\quad
\beta=\frac{a_0}{4}(C_{11}-C_{12}),\quad
\alpha+\beta=\frac{a_0}{2}(C_{11}+C_{12}).
\label{inv}
\end{equation}
Inserting these in \eqref{c44} gives
\begin{equation}
\boxed{2C_{44}(C_{11}+C_{12})=(C_{11}-C_{12})(C_{11}+3C_{12})}
\label{rel}
\end{equation}
and \eqref{zeta} becomes $\zeta=2C_{12}/(C_{11}+C_{12})$. Conversely, if three constants obey \eqref{rel} and \eqref{inv} yields positive $\alpha$ and $\beta$, the model reproduces all three.

Two limits show the roles of the forces. As $\beta\to0$, $\zeta\to1$ and both $C_{44}$ and $C_{11}-C_{12}$ vanish: bonds of fixed length alone do not resist these shears. At $\alpha=\beta$ the two pulls balance, so $\zeta=0$ and $C_{12}=0$.

\section{Second derivation: long sound waves}

Let the atoms vibrate freely, with masses $m_A$, $m_B$ and $M=m_A+m_B$. For wave vector $\mathbf q$, write the displacements as $\mathbf A\,e^{i\mathbf q\cdot\mathbf R}$ and $\mathbf B\,e^{i\mathbf q\cdot\mathbf R}$, with $\mathbf R$ the position of the atom in question. Let $W$ be \eqref{E} with each squared bracket replaced by the squared modulus of its linear change. Since $2W$ is the quadratic form of the force-constant matrix, the equations of motion are $m_A\omega^2A=\partial(2W)/\partial A^*$, and likewise for $B$.

For comparison, a cubic continuum of density $\rho=M/(16b^3)$ has $\rho\omega^2=C_{11}q^2$ for longitudinal and $C_{44}q^2$ for transverse waves along $[100]$. For a wave along $[110]$ with $u_x=-u_y=f(x+y)$, the shear stress $\sigma_{xy}$ vanishes and $\rho\ddot f=(C_{11}-C_{12})f''$. Each derivative of $f$ brings a factor $iq/\sqrt2$, so $\rho\omega^2=\tfrac12(C_{11}-C_{12})q^2$.

\subsection{Longitudinal wave along $[100]$}

A half-turn about $x$ leaves the wave vector unchanged and separates displacements along $x$ from those across it, so both atoms can be taken to move along $x$. Put $\theta=qb$. A neighbour with $s_{ix}=\pm1$ carries the phase $e^{\pm i\theta}$. The bonds, and the angles whose two bonds have equal $s_x$, depend on $Be^{\pm i\theta}-A$. The four other angles at each atom depend on the difference of the two neighbours' motions, with modulus $2b|B\sin\theta|$ at A and $2b|A\sin\theta|$ at B. Summing,
\begin{equation}
W=(\alpha+\beta)\sum_\pm|Be^{\pm i\theta}-A|^2+2\beta\sin^2\theta\,(|A|^2+|B|^2).
\end{equation}
The equation for A is
\begin{equation}
m_A\omega^2A=4(\alpha+\beta)(A-B\cos\theta)+4\beta A\sin^2\theta ,
\end{equation}
and that for B follows by exchange. For an acoustic wave $\omega^2$ is of order $\theta^2$, so $A-B$ is also of that order. Add the two equations and set $A=B$ in the leading terms:
\begin{equation}
M\omega^2=8\left[\tfrac12(\alpha+\beta)+\beta\right]\theta^2=4(\alpha+3\beta)q^2b^2 .
\end{equation}
Dividing by $16b^3q^2$ gives $C_{11}=(\alpha+3\beta)/(4b)$, as before.

\subsection{Transverse wave along $[110]$}

The reflection that exchanges $x$ and $y$ leaves the wave vector unchanged and reverses displacements along $[1\bar10]$, which therefore separate from the others. Let the displacements point along this direction. Then $\mathbf s_i\cdot\mathbf A$ is zero for bonds 1 and 4 and $\pm\sqrt2A$ for bonds 2 and 3. Neighbours 2 and 3 have phase 1, while 1 and 4 have $e^{\pm i\psi}$ with $\psi=\sqrt2\,qb$. The angles $(1,4)$ and $(2,3)$ drop out, leaving
\begin{equation}
W=2\alpha|B-A|^2+\beta\sum_\pm|Be^{\pm i\psi}-A|^2 .
\end{equation}
In the sum of the two equations of motion $\alpha$ cancels. At leading order $M\omega^2=8\beta(1-\cos\psi)=4\beta\psi^2=8\beta q^2b^2$. Hence $\tfrac12(C_{11}-C_{12})=\beta/(2b)$, which is \eqref{tet}.

\subsection{Transverse wave along $[100]$: two springs in series}

Use $A_\pm=A_y\pm A_z$ and $B_\pm=B_y\pm B_z$. Bonds 1 and 2 involve the plus combinations, bonds 3 and 4 the minus ones. In the angles $(1,2)$ and $(3,4)$ the changes cancel. The other four combine as $|X+Y|^2+|X-Y|^2=2|X|^2+2|Y|^2$, with $X=B_+e^{-i\theta}-A_+$ and $Y=B_-e^{i\theta}-A_-$. The two combinations therefore separate, and the plus part is
\begin{equation}
W_+=\alpha|B_+e^{i\theta}-A_+|^2+\beta|B_+e^{-i\theta}-A_+|^2 .
\label{chain}
\end{equation}
This is a chain of atomic planes joined alternately by springs proportional to $\alpha$ and $\beta$. The minus part has the springs interchanged. Since $|A_y|^2+|A_z|^2=\tfrac12(|A_+|^2+|A_-|^2)$, the mass in the equation for $A_+$ is $m_A/2$:
\begin{align}
m_A\omega^2A_+&=4\left[(\alpha+\beta)A_+-(\alpha e^{i\theta}+\beta e^{-i\theta})B_+\right],\label{Aplus}\\
m_B\omega^2B_+&=4\left[(\alpha+\beta)B_+-(\alpha e^{-i\theta}+\beta e^{i\theta})A_+\right].
\end{align}
With $|\alpha e^{i\theta}+\beta e^{-i\theta}|^2=(\alpha+\beta)^2-4\alpha\beta\sin^2\theta$, the condition for a solution is
\begin{equation}
m_Am_B\omega^4-4(\alpha+\beta)M\omega^2+64\alpha\beta\sin^2\theta=0 .
\label{disp}
\end{equation}
For small $\theta$ the lower root is $M\omega^2=16\alpha\beta q^2b^2/(\alpha+\beta)$. Dividing by $16b^3q^2$ reproduces \eqref{c44}. The combination $\alpha\beta/(\alpha+\beta)$ is that of two springs in series, which is why the softer one governs $C_{44}$.

The internal shift appears without being put in. Neglecting $\omega^2$ in \eqref{Aplus} and expanding to first order in $\theta$,
\begin{equation}
\frac{B_+}{A_+}=\frac{\alpha+\beta}{(\alpha+\beta)+i\theta(\alpha-\beta)}=1-i\theta\,\frac{\alpha-\beta}{\alpha+\beta},
\end{equation}
and $B_-/A_-$ has the opposite sign of $i\theta$. For a wave with $A_z=0$, $A_+=A_-=A_y$, so $B_z=\tfrac12(B_+-B_-)=-i\theta A_y(\alpha-\beta)/(\alpha+\beta)$. The local shear is $\gamma=iqA_y$, and this is \eqref{zdef} with the value \eqref{zeta}.

\section{What each derivation assumes}

The first derivation assumes static equilibrium: the strain is imposed and the energy is minimised over the shift. Masses never enter. The second assumes Newton's equations and a wavelength long enough for the crystal to act as a continuum, but neither an internal shift nor a minimisation is imposed. The two agree because the inertial force that could disturb the internal balance is of order $q^2$, while the shift is of order $q$. Both need small amplitudes and an initial state without stress.

The wave route also gives results at finite frequency. At $\theta=0$ the upper root of \eqref{disp} is $\omega^2=4(\alpha+\beta)/\mu$, with $\mu=m_Am_B/M$. At the zone boundary X, where $\theta=\pi/2$, equal masses $m$ give $m\omega^2=8\beta$ or $8\alpha$. In atomic units $\omega$ is also the phonon energy.

\section{Silicon and gallium arsenide}

The inputs are rough room-temperature values. For Si, $a_0=5.4$~\AA\ and $(C_{11},C_{12},C_{44})=(170,64,80)$~GPa; for GaAs, $5.7$~\AA\ and $(120,54,60)$~GPa. We fit $\alpha$ and $\beta$ to $C_{11}$ and $C_{12}$ and use $C_{44}$ as the test. For Si, \eqref{inv} gives
\begin{equation}
\alpha=\tfrac14(5.4)(170+192)=489\ \text{GPa\,\AA},\qquad
\beta=\tfrac14(5.4)(106)=143\ \text{GPa\,\AA},
\end{equation}
that is, 3.05 and 0.89~eV/\AA$^2$ (48.9 and 14.3~N/m). The same steps for GaAs give 2.51 and 0.59~eV/\AA$^2$ (40.2 and 9.4~N/m). The predicted shear constants are
\begin{equation}
C_{44}^{\rm Si}=\frac{106\times362}{2\times234}=82\ \text{GPa},\qquad
C_{44}^{\rm GaAs}=\frac{66\times282}{2\times174}=53.5\ \text{GPa}.
\end{equation}
The clamped values, $\tfrac12(C_{11}+C_{12})$, are 117 and 87~GPa, so the internal shift is essential to the comparison.

Let $R$ be the left side of \eqref{rel} divided by the right, which equals the input $C_{44}$ over the predicted one. It is 0.98 for Si and 1.12 for GaAs. Allowing errors of 5, 1 and 1~GPa in $C_{11}$, $C_{12}$ and $C_{44}$, $R$ runs from 0.92 to 1.04 for Si and from 1.03 to 1.23 for GaAs. Within these allowances Si is compatible with the relation and GaAs is not. The model's internal parameter is 0.55 for Si (range 0.53 to 0.57) and 0.62 for GaAs (0.60 to 0.65). These ranges reflect the input allowances only, and the GaAs value comes from a model that fails the relation for this crystal. In Si, a shear $\gamma=0.01$ shifts the sublattices by $0.547\times1.35\times0.01=0.0074$~\AA.

GaAs is polar, and the model has no charges. To size this omission, place point charges $\pm q$ on the atoms with $q^2=Z^2/\epsilon_\infty=2.2^2/11=0.44$ (in units of $e^2$), where the effective charge $Z$ and the electronic dielectric constant $\epsilon_\infty$ are rough values. Their energy was summed by Ewald's method at zero macroscopic field. A bond term linear in $r^2$ restored zero stress, and $\alpha$ and $\beta$ were refitted to the same $C_{11}$ and $C_{12}$. Numerical second derivatives of the total energy then gave $C_{44}=56.5$~GPa and $\zeta=0.60$. The rise is 3.0~GPa, against a gap of 6.5~GPa, but its size depends on how the stress is balanced. A term linear in the angle products $\mathbf r_i\cdot\mathbf r_j$ could also restore zero stress. Since $\sum_i\mathbf r_i=4\mathbf u$, it adds a different stiffness against the internal shift; the same refit then gives $C_{44}\approx62$~GPa, above the input value, and $\zeta\approx0.49$. The estimate shows that charges can matter on the scale of the gap, not what share of it they explain; other missing forces and the rough inputs may also contribute.

The phonons test the model outside the data to which it was fitted. With rounded masses of 28, 70 and 75~u, the zone-centre optical energy is 69~meV for Si, against roughly 65 measured. For GaAs it is 38~meV, against roughly 33 for the transverse mode. The transverse acoustic energy of Si at X, from $m\omega^2=8\beta$, is 33~meV, whereas the measured size is roughly 19. Two constants fitted to long waves thus serve for smooth strain fields in Si but fail badly for this short wave.

Large strain sets another limit. Under a stretch $e$ along a cube axis with no sideways contraction, symmetry forbids an internal shift, and all dot products change in proportion to $e+e^2/2$. The model energy therefore exceeds its quadratic form by the factor $(1+e/2)^2$, or 1\% at $e=0.01$. This is geometry alone; the anharmonicity of real bonds is not contained in $\alpha$ and $\beta$.
